# Temperature Rise at Thermal Threshold Switching with Poole-Frenkel Barrier Lowering: a numerical check

```python
# Result under test: a film with Poole-Frenkel conductance
#   G(T,V) = G0 exp(-Phi(V)/kT),  Phi(V) = Ea - beta sqrt(V/d),
# heated by V^2 G and cooled through a thermal resistance R to ambient T0,
# has the greatest steady voltage on the branch that starts cold at a rise
# T - T0 = k T^2 / Phi(V), and this rise grows with beta. On a far hotter
# branch of the same heat balance the steady voltage rises without bound.
# Energies in eV, temperatures in K, other units SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk

K_B = const.k / const.e
THICK, RADIUS = 40e-9, 100e-9
EA, EPS_R = 0.30, 30.0
SIGMA0 = 1000.0 * 100.0          # S/m
R_TH, T_AMB = 1.0e6, 300.0       # K/W, K
R_SERIES = 500.0                 # ohm, rough lead resistance
KAPPA = 1.0                      # W/(m K), rough film conductivity
AREA = np.pi * RADIUS**2
G0 = SIGMA0 * AREA / THICK
EPS = const.epsilon_0 * EPS_R
BETA = np.sqrt(const.e / (np.pi * EPS))   # eV per sqrt(V/m)


def barrier(volt, scale=1.0, ea=EA):
    return ea - scale * BETA * np.sqrt(volt / THICK)


def log_g(temp, volt, scale=1.0, ea=EA):
    return np.log(G0) - barrier(volt, scale, ea) / (K_B * temp)


def steady_voltage(temp, model=log_g, ambient=T_AMB, vmax=50.0):
    """Voltage that holds the film at temp, from the heat balance alone."""
    target = np.log((temp - ambient) / R_TH)
    return np.exp(brentq(lambda y: 2*y + model(temp, np.exp(y)) - target,
                         -12.0, np.log(vmax), xtol=1e-14, rtol=1e-14))


def find_turning(model=log_g, ambient=T_AMB, vmax=50.0, r_series=0.0):
    """First maximum of the source voltage below twice ambient, or None."""
    def source(temp):
        volt = steady_voltage(temp, model, ambient, vmax)
        return volt * (1 + r_series * np.exp(model(temp, volt)))
    grid = np.linspace(ambient + 2, 2 * ambient, 150)
    values = np.array([source(t) for t in grid])
    falling = np.where(np.diff(values) < 0)[0]
    if len(falling) == 0:
        return None
    i = falling[0]
    assert i > 0
    best = minimize_scalar(lambda t: -source(t), method="bounded",
                           bounds=(grid[i-1], grid[i+1]),
                           options={"xatol": 1e-7})
    return best.x, -best.fun


def root_temperature(phi, ambient=T_AMB):
    return phi / (2*K_B) * (1 - np.sqrt(1 - 4*K_B*ambient/phi))


def closed_voltage(phi):
    temp = root_temperature(phi)
    return np.sqrt((temp-T_AMB) / (R_TH*G0)) * np.exp(phi / (2*K_B*temp))


# Turning point by direct search, and its field quantities
t_turn, v_turn = find_turning()
rise = t_turn - T_AMB
phi = barrier(v_turn)
field = v_turn / THICK
lowering = EA - phi
x_saddle = np.sqrt(const.e / (4*np.pi*EPS*field))
g_turn = np.exp(log_g(t_turn, v_turn))
power = v_turn**2 * g_turn

# Barrier lowering from the potential itself
top = minimize_scalar(
    lambda x: const.e/(4*np.pi*EPS*x*1e-9) + field*x*1e-9,
    bounds=(0.05, 30.0), method="bounded", options={"xatol": 1e-9})
assert abs(top.fun / lowering - 1) < 1e-8
assert abs(top.x*1e-9 / x_saddle - 1) < 1e-5

# Rise at turning for several strengths of lowering
scales = [0.0, 0.25, 0.5, 0.75, 1.0, 1.25]
scan = []
for s in scales:
    t_s, v_s = find_turning(lambda t, v, s=s: log_g(t, v, s))
    phi_s = barrier(v_s, s)
    assert abs((t_s-T_AMB) / (K_B*t_s**2/phi_s) - 1) < 1e-5
    if s > 0:
        phi_root = brentq(lambda p: EA - p - s*BETA*np.sqrt(
            closed_voltage(p)/THICK), 4*K_B*T_AMB*(1+1e-12), EA)
    else:
        phi_root = EA
    assert abs(root_temperature(phi_root) - t_s) < 1e-3
    assert abs(closed_voltage(phi_root) / v_s - 1) < 1e-7
    scan.append((s, phi_s, t_s - T_AMB, v_s))
assert all(b[2] > a[2] and b[3] < a[3] for a, b in zip(scan, scan[1:]))

# Slope of turning voltage with barrier, from the closed expression
dphi = 1e-5
slope = np.log(closed_voltage(phi+dphi)/closed_voltage(phi-dphi)) / (2*dphi)
assert abs(slope * 2*K_B*t_turn - 1) < 1e-4

# Curvature at the maximum, and general slope away from it
h = 0.5
v_m, v_0, v_p = [steady_voltage(t_turn + q) for q in (-h, 0.0, h)]
curv_num = (v_p - 2*v_0 + v_m) / h**2
stiff = (2 + lowering/(2*K_B*t_turn)) / v_turn
curv = -(1/rise) * (1/rise - 2/t_turn) / stiff
assert abs(curv_num / curv - 1) < 2e-3
t_b = T_AMB + 20.0
v_b = steady_voltage(t_b)
slope_num = (steady_voltage(t_b+0.01) - steady_voltage(t_b-0.01)) / 0.02
stiff_b = (2 + (EA-barrier(v_b))/(2*K_B*t_b)) / v_b
slope_b = (1/(t_b-T_AMB) - barrier(v_b)/(K_B*t_b**2)) / stiff_b
assert abs(slope_num / slope_b - 1) < 1e-5

# A turning point exists only when the barrier at 2*T0 exceeds 4kT0
existence = []
for ea in (0.08, 0.12, 0.15, 0.20, 0.30):
    def weak(t, v, ea=ea):
        return log_g(t, v, 1.0, ea)
    phi_hot = barrier(steady_voltage(2*T_AMB, weak), 1.0, ea)
    found = find_turning(weak) is not None
    assert found == (phi_hot > 4*K_B*T_AMB)
    existence.append((ea, phi_hot, found))
assert {row[2] for row in existence} == {True, False}

# Heating in time at fixed voltage; time in units of the thermal time R*C


def hot(_, y):
    return y[0] - 2*T_AMB


hot.terminal = True


def heat_up(volt):
    return solve_ivp(
        lambda _, y: [R_TH*volt**2*np.exp(log_g(y[0], volt)) - y[0] + T_AMB],
        (0, 300), [T_AMB], events=hot, rtol=1e-8, atol=1e-8, method="LSODA")


below, above = heat_up(0.99*v_turn), heat_up(1.01*v_turn)
assert below.status == 0 and below.y[0, -1] < t_turn
assert above.status == 1
gain = g_turn / np.exp(log_g(T_AMB, v_turn))
assert abs(gain / np.exp(t_turn/T_AMB) - 1) < 1e-5

# Neglected effects: emission averaged over directions


def log_g_directions(temp, volt):
    a = BETA*np.sqrt(volt/THICK) / (K_B*temp)
    if a < 1e-2:
        mean = 1 + a/3 + a*a/8
    else:
        mean = (1 + (a-1)*np.exp(a))/a**2 + 0.5
    return np.log(G0) - EA/(K_B*temp) + np.log(mean)


# Tunnelling near the barrier top, taken as an inverted parabola


def tunnel_angle(temp, volt):
    f = volt / THICK
    x_m = np.sqrt(const.e / (4*np.pi*EPS*f))
    omega = np.sqrt(2*const.e*f / (x_m*const.m_e))
    return const.hbar*omega / (2*const.k*temp)


def log_g_tunnel(temp, volt):
    angle = tunnel_angle(temp, volt)
    return log_g(temp, volt) + np.log(angle/np.sin(angle))


assert tunnel_angle(T_AMB, 3.0) < np.pi
t_dir, v_dir = find_turning(log_g_directions)
t_tun, v_tun = find_turning(log_g_tunnel, vmax=3.0)
t_ser, v_ser = find_turning(r_series=R_SERIES)
T_HOT = 358.0
t_use, v_use = find_turning(ambient=T_HOT)

# Uneven temperature over the disc: rings of heat on a half-space
n = 40
r = (np.arange(n) + 0.5) / n
weight = 2*r/n
total = r[:, None] + r[None, :]
modulus = 4*r[:, None]*r[None, :]/total**2
np.fill_diagonal(modulus, 0.0)
spread = ellipk(modulus)/total * r[None, :]/n
np.fill_diagonal(spread, 0.0)
np.fill_diagonal(spread, ellipe(r**2) - spread.sum(axis=1))
spread /= weight @ spread.sum(axis=1)     # same mean R for even heating


def disc_state(mean_rise):
    shape = spread.sum(axis=1)
    for _ in range(100):
        temps = T_AMB + mean_rise*shape

        def excess(y):
            heat = np.exp(2*y + log_g(temps, np.exp(y)))
            return np.log(R_TH * (weight @ (spread @ heat)) / mean_rise)
        y = brentq(excess, -12.0, np.log(50.0), xtol=1e-13)
        new = spread @ np.exp(log_g(temps, np.exp(y)))
        new /= weight @ new
        change = np.max(np.abs(new - shape))
        shape = new
        if change < 1e-10:
            break
    return np.exp(y), shape, change


disc = minimize_scalar(lambda s: -disc_state(s)[0], bounds=(15.0, 70.0),
                       method="bounded", options={"xatol": 1e-4})
v_disc, disc_shape, disc_change = disc_state(disc.x)
assert disc_change < 1e-8 and 16 < disc.x < 69
through = power*THICK / (8*KAPPA*AREA)
trap_limit = (2*x_saddle*100)**-3

print(f"film thickness {THICK*1e9:.0f} nm, radius {RADIUS*1e9:.0f} nm")
print(f"zero-field barrier {EA:.2f} eV, relative permittivity {EPS_R:.0f}")
print(f"conductivity prefactor {SIGMA0/100:.0f} S/cm, G0 {G0*1e3:.2f} mS")
print(f"thermal resistance {R_TH*1e-6:.2f} K/uW, ambient {T_AMB:.0f} K")
print(f"beta {BETA*1e4:.4f} eV per sqrt(MV/cm)")
print(f"kT0 {K_B*T_AMB:.5f} eV, 4kT0 {4*K_B*T_AMB:.4f} eV")
print(f"turning voltage {v_turn:.4f} V, field {field*1e-8:.4f} MV/cm")
print(f"barrier lowering {lowering:.4f} eV, lowered barrier {phi:.4f} eV")
print(f"turning temperature {t_turn:.2f} K, rise by search {rise:.2f} K")
print(f"rise from kT^2/Phi {K_B*t_turn**2/phi:.2f} K")
print(f"with ambient T instead: kT0^2/Phi {K_B*T_AMB**2/phi:.2f} K")
print(f"with zero-field barrier instead: {K_B*t_turn**2/EA:.2f} K")
print(f"power {power*1e6:.2f} uW, current {v_turn*g_turn*1e6:.2f} uA")
print(f"conductance gain by heating {gain:.4f}")
print(f"curvature of V(T): search {curv_num*1e6:.2f}, "
      f"formula {curv*1e6:.2f} uV/K^2")
print("lowering strength (x beta), barrier eV, rise K, voltage V:")
for s, p, dt, v in scan:
    print(f"  {s:.2f}  {p:.4f}  {dt:.2f}  {v:.4f}")
print("Ea eV, barrier at 2*T0 eV, turning point found:")
for ea, p, found in existence:
    print(f"  {ea:.2f}  {p:.4f}  {'yes' if found else 'no'}")
print(f"at 0.99 of turning voltage: settles at {below.y[0, -1]:.2f} K")
print(f"at 1.01: reaches 2*T0 after {above.t[-1]:.1f} thermal times")
print("neglected effects, new rise and voltage at turning:")
print(f"  emission over directions: {t_dir-T_AMB:.2f} K, {v_dir:.4f} V")
print(f"  barrier-top tunnelling: {t_tun-T_AMB:.2f} K, {v_tun:.4f} V")
print(f"  series {R_SERIES:.0f} ohm: {t_ser-T_AMB:.2f} K, "
      f"source {v_ser:.4f} V")
print(f"  uneven disc: mean {disc.x:.2f} K, {v_disc:.4f} V")
print(f"    innermost ring {disc.x*disc_shape[0]:.2f} K, "
      f"outermost {disc.x*disc_shape[-1]:.2f} K")
print(f"  ambient {T_HOT:.0f} K: {t_use-T_HOT:.2f} K, {v_use:.4f} V")
print(f"mid-film minus face temperature {through:.2f} K "
      f"(film {KAPPA:.1f} W/(m K))")
print(f"saddle distance {x_saddle*1e9:.2f} nm, "
      f"trap density limit {trap_limit:.1e} cm^-3")
print("tests ok")
```

Printed output:

```
film thickness 40 nm, radius 100 nm
zero-field barrier 0.30 eV, relative permittivity 30
conductivity prefactor 1000 S/cm, G0 78.54 mS
thermal resistance 1.00 K/uW, ambient 300 K
beta 0.1386 eV per sqrt(MV/cm)
kT0 0.02585 eV, 4kT0 0.1034 eV
turning voltage 1.0971 V, field 0.2743 MV/cm
barrier lowering 0.0726 eV, lowered barrier 0.2274 eV
turning temperature 345.13 K, rise by search 45.13 K
rise from kT^2/Phi 45.13 K
with ambient T instead: kT0^2/Phi 34.10 K
with zero-field barrier instead: 34.22 K
power 45.13 uW, current 41.14 uA
conductance gain by heating 3.1596
curvature of V(T): search -123.53, formula -123.52 uV/K^2
lowering strength (x beta), barrier eV, rise K, voltage V:
  0.00  0.3000  31.58  3.8199
  0.25  0.2732  35.51  2.3959
  0.50  0.2544  38.91  1.7336
  0.75  0.2397  42.08  1.3486
  1.00  0.2274  45.13  1.0971
  1.25  0.2169  48.15  0.9202
Ea eV, barrier at 2*T0 eV, turning point found:
  0.08  0.0573  no
  0.12  0.0930  no
  0.15  0.1193  yes
  0.20  0.1623  yes
  0.30  0.2440  yes
at 0.99 of turning voltage: settles at 333.27 K
at 1.01: reaches 2*T0 after 25.2 thermal times
neglected effects, new rise and voltage at turning:
  emission over directions: 42.97 K, 1.6532 V
  barrier-top tunnelling: 47.14 K, 1.0494 V
  series 500 ohm: 49.34 K, source 1.1186 V
  uneven disc: mean 43.21 K, 1.0886 V
    innermost ring 54.38 K, outermost 31.96 K
  ambient 358 K: 64.17 K, 0.7668 V
mid-film minus face temperature 7.18 K (film 1.0 W/(m K))
saddle distance 1.32 nm, trap density limit 5.4e+19 cm^-3
tests ok
```
